# Half-wave and quarter-wave emitter arrays in a waveguide by transfer matrices

In computing the reflection spectrum of $N$ identical emitters along a waveguide, it helps to know whether the array may be replaced by a single emitter with an enhanced linewidth, or whether its periodic structure must be kept. The answer depends on the spacing. At half a wavelength the replacement is exact for a frozen propagation phase, and it stays good only while the phase accumulated over the whole array, not merely over one spacing, changes little across the line. At a quarter wavelength it fails: adding emitters deepens a stop band whose limiting width is already set by one emitter.

## Setting and theorem

The emitters are two-level systems of frequency $\omega_0$, at positions $x_j=jd$. They are driven by one photon, or by light so weak that their excited populations are negligible. They interact through a single guided mode in the rotating-wave approximation; direct near-field coupling is neglected. Each decays into the guide at rate $\Gamma\ll\omega_0$, both directions together, and into other channels at rate $\gamma'$. These are population rates. Let $\Delta=\omega-\omega_0$ and let $\varphi=kd$ be the phase per spacing. "Frozen phase" means that $\varphi$ keeps its value at $\omega_0$. $R$ and $T$ are the reflected and transmitted power fractions.

**Theorem.**

(a) For frozen $\varphi=\pi$,
$$R=\frac{(N\Gamma/2)^2}{\Delta^2+[(N\Gamma+\gamma')/2]^2},$$
one Lorentzian of full width $N\Gamma+\gamma'$, which is $N\Gamma$ without loss.

(b) For frozen $\varphi=\pi/2$ and $\gamma'=0$, the periodic array has the gap $|\Delta|<\Gamma/2$, of width $\Gamma$. For $N$ emitters, $R\ge N^2/(1+N^2)$ throughout $|\Delta|\le\Gamma/2$. For $N\ge3$ the central reflection lobe ends at the zeros $|\Delta|=\Gamma/[2\cos(\pi/N)]$, so its width tends to $\Gamma$.

(c) If $\gamma'=0$ and the half-wave phase is $\varphi=\pi\omega/\omega_0$, the half-maximum width of the central reflection lobe does not grow without limit. To leading order in $\Gamma/\omega_0$ it tends to $2\sqrt{\Gamma\omega_0/\pi}$ as $N\to\infty$.

## Lemma 1: one emitter

**Statement.** The amplitudes for reflection and transmission are
$$r=\frac{-i\Gamma/2}{\Delta+i(\Gamma+\gamma')/2},\qquad t=1+r.$$

**Proof.** Let $\psi_R,\psi_L$ be the right- and left-moving field amplitudes, $e$ the emitter amplitude, $v$ the group velocity and $V$ a real coupling. With linear dispersion and $\hbar=1$,
$$\omega\psi_R=-iv\,\psi_R'+V\delta(x)e,\qquad \omega\psi_L=iv\,\psi_L'+V\delta(x)e,$$
$$(\Delta+i\gamma'/2)\,e=V[\psi_R(0)+\psi_L(0)],$$
where a field at $x=0$ is the mean of its values on the two sides. For light from the left, $\psi_R$ jumps from $1$ to $t$ and $\psi_L$ from $r$ to $0$. Integrating across $x=0$ gives
$$-iv(t-1)+Ve=0,\qquad -ivr+Ve=0,$$
so $t-1=r=-iVe/v$. The mean fields add to $(1+t)/2+r/2=1+r$. Hence
$$(\Delta+i\gamma'/2)e=V-i\frac{V^2}{v}e,\qquad e=\frac{V}{\Delta+i\gamma'/2+iV^2/v}.$$
Without incident light, the same emitted field damps $e$ at the amplitude rate $V^2/v$. The population decays at twice that rate, so $\Gamma=2V^2/v$. Inserting $e$ into $r=-iVe/v$ proves the lemma. $\square$

## Lemma 2: the transfer matrix

Let $(a,b)$ be the right- and left-going amplitudes just left of an emitter, and $(a',b')$ those just right of it. By mirror symmetry,
$$a'=ta+rb',\qquad b=ra+tb'.$$
The second equation gives $b'=(b-ra)/t$, and the first then gives $a'=[(t^2-r^2)a+rb]/t$. Define
$$s=\frac{\Gamma/2}{\Delta+i\gamma'/2}.$$
Lemma 1 gives $r/t=-is$. Since $t-r=1$, we have $1/t=(t-r)/t=1+is$ and $(t^2-r^2)/t=(t+r)/t=1-is$. The matrix taking $(a,b)$ to $(a',b')$ is therefore
$$M=\begin{pmatrix}1-is&-is\\ is&1+is\end{pmatrix}=1-isK,\qquad K=\begin{pmatrix}1&1\\-1&-1\end{pmatrix},\qquad K^2=0.$$

Propagation to the next emitter multiplies by $P=\mathrm{diag}(e^{i\varphi},e^{-i\varphi})$. One cell is $A=PM$. Since $\det M=(1+s^2)-s^2=1$ and $\det P=1$, $\det A=1$. For $N$ cells the input $(1,r_N)$ becomes $(t_N,0)$, so
$$r_N=-\frac{(A^N)_{21}}{(A^N)_{22}},\qquad t_N=\frac{1}{(A^N)_{22}}.$$
The second formula follows from the first and $\det A^N=1$. Here $t_N$ includes the free phase $N\varphi$, which does not affect $T$.

## Proof of (a)

At $\varphi=\pi$, $P=-1$. Because $K^2=0$, every term beyond the linear one vanishes in the binomial expansion:
$$A^N=(-1)^N(1-isK)^N=(-1)^N(1-iNsK).$$
This has the form of one emitter with $s$ replaced by $Ns$. Thus
$$r_N=\frac{-iNs}{1+iNs}=\frac{-iN\Gamma/2}{\Delta+i(N\Gamma+\gamma')/2},$$
and its squared modulus is the stated Lorentzian. $\square$

**Remark (the collective mode).** The field of emitter $l$ reaches emitter $j$ with phase $e^{i\varphi|j-l|}$. Eliminating the field as in Lemma 1 gives
$$(\Delta+i\gamma'/2)e_j+\frac{i\Gamma}{2}\sum_l e^{i\varphi|j-l|}e_l=Ve^{i\varphi j}.$$
At $\varphi=\pi$ the coupling matrix is $u_ju_l$ with $u_j=(-1)^j$. It has eigenvalue $N$ for the vector $u$ and zero for the $N-1$ orthogonal vectors. The incident wave drives $u$ alone. One mode therefore decays into the guide at $N\Gamma$, while the others are dark to it.

## Lemma 3: any spacing

Let $\cos q=\tfrac12\mathrm{Tr}A$. From the diagonal elements $e^{i\varphi}(1-is)$ and $e^{-i\varphi}(1+is)$,
$$\cos q=\cos\varphi-\frac{is}{2}(e^{i\varphi}-e^{-i\varphi})=\cos\varphi+s\sin\varphi.$$
With $\det A=1$, the Cayley–Hamilton theorem gives $A^2=2\cos q\,A-1$. Put $U_n=\sin[(n+1)q]/\sin q$. Then
$$A^N=U_{N-1}A-U_{N-2}.$$
This holds for $N=1$, since $U_0=1$ and $U_{-1}=0$. Multiplying by $A$ gives $(2\cos q\,U_{N-1}-U_{N-2})A-U_{N-1}$, and the bracket is $U_N$ by the addition formula for sines. Induction completes the proof.

Now let $\gamma'=0$, so that $s$ is real. Across an emitter, $a'=a-is(a+b)$ and $b'=b+is(a+b)$. In $|a'|^2-|b'|^2$ the terms in $s^2$ cancel, and the linear terms add to $-2\,\mathrm{Re}[is|a+b|^2]=0$. The flux $|a|^2-|b|^2$ is conserved, hence $R+T=1$. Since $R/T=|(A^N)_{21}|^2=s^2U_{N-1}^2$,
$$T=\frac{1}{1+s^2U_{N-1}^2}.$$

A Bloch wave propagates if $|\cos q|\le1$. For $0<\varphi<\pi$, the edge $\cos q=1$ requires $s=(1-\cos\varphi)/\sin\varphi=\tan(\varphi/2)$, and $\cos q=-1$ requires $s=-\cot(\varphi/2)$. With $\Delta=\Gamma/(2s)$ the gap is
$$-\frac{\Gamma}{2}\tan\frac{\varphi}{2}<\Delta<\frac{\Gamma}{2}\cot\frac{\varphi}{2},\qquad\text{width}=\frac{\Gamma}{\sin\varphi}.$$

**Remark (how the two cases connect).** The gap width is $\Gamma$ at $\varphi=\pi/2$, $3.24\,\Gamma$ at $0.9\pi$ and $15.9\,\Gamma$ at $0.98\pi$. It diverges as $\varphi\to\pi$ from below, but on one side only: the lower edge recedes to $-\infty$, so the line meets no finite edge there, while the upper edge tends to $\Delta=0$ and a pass band lies above it. At $\varphi=\pi$ itself, $|U_{N-1}|=N$ for every $\Delta\ne0$, which gives the Lorentzian again.

## Proof of (b)

For $\varphi=\pi/2$ we have $\cos q=s=\Gamma/(2\Delta)$, so the gap is $|\Delta|<\Gamma/2$. The number $N$ does not enter, because the gap is a property of one cell.

Inside it, let $\cosh\kappa=|s|$. Then
$$|U_{N-1}|=\frac{\sinh N\kappa}{\sinh\kappa}=\sum_{m=0}^{N-1}e^{(N-1-2m)\kappa}\ge N,$$
since terms with opposite exponents pair to $2\cosh(\cdot)\ge2$. As $|s|\ge1$, $T\le1/(1+N^2)$, with equality at the edges. This is the stated bound on $R$. For $N\kappa\gg1$ and $\Delta\ne0$,
$$T\simeq4\tanh^2\!\kappa\;e^{-2N\kappa}.$$

Outside the gap $q$ is real. Reflection vanishes when $\sin Nq=0$ but $\sin q\ne0$. For $N\ge3$ the zeros nearest the gap have $|\cos q|=\cos(\pi/N)$, which gives the stated positions. The lobe width is
$$\frac{\Gamma}{\cos(\pi/N)}\simeq\Gamma\left(1+\frac{\pi^2}{2N^2}\right).$$
The half-maximum points lie between the gap edges and these zeros, so the half-maximum width of the lobe also tends to $\Gamma$. $\square$

**Remark (what does depend on $N$).** The half-maximum width of a short array depends on $N$ and need not equal the gap width. For $N=1$, $T=1/2$ at $s^2=1$, which gives width $\Gamma$. For $N=2$, $U_1=2s$, so $4s^4=1$ and the width is $\sqrt2\,\Gamma$. Outside the gap, $s^2U_{N-1}^2\le s^2/(1-s^2)$, hence $R\le s^2=(\Gamma/2\Delta)^2$. The side fringes never exceed this envelope, whatever the value of $N$.

**Remark (loss).** At $\Delta=0$ put $g=\Gamma/\gamma'$, so $s=-ig$. For a long quarter-wave array $U_{N-2}/U_{N-1}$ tends to the eigenvalue of $A$ with smaller modulus, $\mu=i(\sqrt{1+g^2}-g)$. Using $A_{21}=s$ and $A_{22}=s-i$,
$$r_\infty=-\frac{s}{s-i-\mu}=-\frac{g}{1+\sqrt{1+g^2}}.$$
For $g\gg1$, $1-R\simeq2\gamma'/\Gamma$, however many emitters are added. In the half-wave array the peak is $R=[N\Gamma/(N\Gamma+\gamma')]^2$, so $1-R\simeq2\gamma'/(N\Gamma)$ for $\gamma'\ll N\Gamma$. There all emitters share the reflection; in the quarter-wave array the field decays along the stack.

## Proof of (c)

Let $x=\pi\Delta/\omega_0$, so $\varphi=\pi+x$. Lemma 3 gives $\cos q=-(\cos x+s\sin x)$, an even function of $\Delta$. The edges of the gap around $\omega_0$ satisfy $\cos x+s\sin x=1$, or
$$\frac{\Gamma}{2|\Delta|}=\tan\frac{\pi|\Delta|}{2\omega_0}.$$
For $\Gamma\ll\omega_0$ the tangent may be replaced by its argument. The edges are then at $|\Delta|=\sqrt{\Gamma\omega_0/\pi}$, and the gap width is $W\simeq2\sqrt{\Gamma\omega_0/\pi}$.

At an edge $|s|=\Gamma/W$ and $|U_{N-1}|=N$, so
$$R_{\rm edge}=\frac{(N\Gamma/W)^2}{1+(N\Gamma/W)^2}.$$
Inside the gap both $|s|$ and $|U_{N-1}|$ are at least as large as at the edge, so $R\ge R_{\rm edge}$, which tends to 1. Outside, write $|\cos q|=\cos\theta$. Expansion for small $x$ gives $\theta^2\simeq x^2-\pi\Gamma/\omega_0$. The first zero, $N\theta=\pi$, approaches the edge as $N\to\infty$. The half-maximum point lies between edge and zero, so the full width tends to $W$. $\square$

**Remark (range of the $N\Gamma$ law).** Inside the gap the half-maximum condition $|sU_{N-1}|=1$ reads $2|\Delta|=\Gamma|U_{N-1}|$. For small $N\kappa$,
$$|U_{N-1}|\simeq N\left[1+\frac{(N^2-1)\kappa^2}{6}\right],\qquad \kappa^2\simeq\frac{\pi\Gamma}{\omega_0}-x^2.$$
The law therefore needs $N\ll\sqrt{\omega_0/\Gamma}$, and the first correction widens the line. The form $\varphi=\pi\omega/\omega_0$ assumes equal phase and group velocities and a spacing of one half wavelength. More generally $x=\Delta\,d/v$ with $v$ the group velocity, taken as constant across the gap, so $\pi/\omega_0$ is replaced by $d/v$ and $W\simeq2\sqrt{\Gamma v/d}$. A slow-light guide or a longer Bragg spacing thus lowers both $W$ and the admissible $N$.

**Remark (quarter wave).** With $\varphi=(\pi/2)(1+\Delta/\omega_0)$ and $y=\pi\Delta/(2\omega_0)$, the upper edge obeys $s\cos y-\sin y=1$, or $s\simeq1+y$ for small $y$. Hence $\Delta\simeq(\Gamma/2)(1-\pi\Gamma/4\omega_0)$. The lower edge is its mirror image, because $\cos q$ is odd in $\Delta$. The gap width becomes $\Gamma(1-\pi\Gamma/4\omega_0)$, still without $N$.

## Worked example

All frequencies are in units of $\Gamma$. First take frozen phase and no loss. The half-wave width is $N$ by (a). The quarter-wave columns follow from (b), with $T$ taken at $\Delta=0.25$.

| $N$ | half-wave width | quarter-wave lobe width | edge $R$ | $T(0.25)$ |
|---|---|---|---|---|
| 3 | 3 | 2.000 | 0.900 | $1.11\times10^{-3}$ |
| 5 | 5 | 1.236 | 0.962 | $5.72\times10^{-6}$ |
| 10 | 10 | 1.051 | 0.990 | $1.09\times10^{-11}$ |
| 20 | 20 | 1.012 | 0.998 | $3.97\times10^{-23}$ |

For $N=5$ the edge value is $25/26=0.962$. At $\Delta=0.25$, $\cosh\kappa=2$ and $\kappa=1.317$, so each further emitter divides $T$ by $e^{2\kappa}=13.9$ once the exponential law applies. More emitters broaden the half-wave line, but make the quarter-wave stop band deeper and its edges sharper.

Now add loss $\gamma'=0.1$ at $N=20$. The half-wave peak is $(20/20.1)^2=0.990$. The quarter-wave value at $\Delta=0$ is $[10/(1+\sqrt{101})]^2=0.819$, and at the former edge $\Delta=0.5$ the matrix product gives $R=0.529$ instead of $0.998$. This loss thus lowers the reflectance at the edge by 0.47, but at the centre by only 0.18.

Finally, let $\gamma'=0$ and $\omega_0=10^4$, with the half-wave phase varying as in (c). The gap width is $W=2\sqrt{10^4/\pi}=112.8$. The full width below is twice the smallest $|\Delta|$ at which $R$ falls to one half, found by a frequency scan and root finding on the matrix product.

| $N$ | 10 | 30 | 100 | 300 | 1000 |
|---|---|---|---|---|---|
| full width | 10.05 | 31.3 | 106.1 | 121.4 | 114.3 |

For $N=10$ the correction factor is $1+99\,(\pi\times10^{-4})/6=1.005$, as the table shows. The width does not approach $W$ monotonically: it overshoots and then returns. The edge formula explains this. For $N=100$, $N\Gamma/W=0.886$ and $R_{\rm edge}=0.44$, so reflection has already fallen below one half inside the gap. For $N=300$, $R_{\rm edge}=0.88$, and the half-maximum point lies outside. As $N$ grows further, the first zero moves towards the edge and pulls that point back. With these parameters, a single effective emitter of width $N\Gamma$ serves well for ten emitters, underestimates the width by about 10% at fifty, and fails for several hundred. The near agreement at $N=100$ does not restore it: the true width merely crosses $N\Gamma$ at $N\Gamma=W$, where $R_{\rm edge}=1/2$, and the line is no longer Lorentzian there.
